# The Open-Circuit Lorenz Ratio of Classical Emission over a Planar Barrier: a numerical check

```python
"""Open-circuit Lorenz ratio of classical emission over a planar barrier.

Result under test: L = K/(G T) = 2 (kB/e)^2, where
  K = electronic heat conductance per area at zero electric current,
  G = isothermal electric conductance per area, T = temperature.
phi = barrier top above the Fermi level, b = phi/(kB T),
N = one-way equilibrium number flux per area, S = Seebeck coefficient.
The definition side uses momentum quadrature and finite differences.
Material inputs are rough typical values for an Al/InGaAs/Al film.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import digamma, polygamma

kB, e, hbar, h, m0 = c.k, c.e, c.hbar, c.h, c.m_e

# Inputs (SI unless the name says otherwise)
T = 300.0
phi_eV = 0.20
mass_ratio = 0.041
thickness = 50e-9
eps_r = 13.9
gap_eV = 0.74
hole_mass_ratio = 0.46
alpha_per_eV = 1.2          # band: hbar^2 k^2/(2m) = E (1 + alpha E)
mobility = 1.0              # m^2/(V s)
fermi_al_eV = 11.7          # free-electron Fermi energy of Al
donors = 1e21               # m^-3
kappa_lattice = 5.0         # W/(m K)

m = mass_ratio * m0
kT = kB * T
phi = phi_eV * e
b = phi / kT
L_unit = (kB / e)**2

# Momentum quadrature for the emitted flux
nodes, wts = np.polynomial.legendre.leggauss(100)
p_max = 12 * np.sqrt(m * kT)
p = 0.5 * p_max * (nodes + 1)
w = 0.5 * p_max * wts
px, pt = np.meshgrid(p, p, indexing="ij")
measure = 2 / h**3 * np.outer(w, w) * 2 * np.pi * pt * px / m
kin_x = px**2 / (2 * m)
kin_t = pt**2 / (2 * m)


def emission(temp, mu, top):
    """Number flux and energy flux from one reservoir."""
    energy = top + kin_x + kin_t
    flux = measure * np.exp(-(energy - mu) / (kB * temp))
    return np.array([flux.sum(), (flux * energy).sum()])


def net(d_temp, d_mu, drift=0.0):
    """Net fluxes; drift moves the barrier top with bias and temperature."""
    top = phi + drift * (d_mu + 3 * kB * d_temp)
    return (emission(T + d_temp / 2, d_mu / 2, top)
            - emission(T - d_temp / 2, -d_mu / 2, top))


def response(drift=0.0):
    """G, K and open-circuit d_mu/dT by finite differences."""
    d_mu, d_temp = 1e-4 * kT, 0.01
    G_num = e**2 * net(0.0, d_mu, drift)[0] / d_mu
    root = brentq(lambda y: net(d_temp, y * kT, drift)[0] / N_num,
                  -0.1, 0.1, xtol=1e-15)
    K_num = net(d_temp, root * kT, drift)[1] / d_temp
    return G_num, K_num, root * kT / d_temp


N_num, E_num = emission(T, 0.0, phi)
N = m * kT**2 * np.exp(-b) / (2 * np.pi**2 * hbar**3)
assert abs(N_num / N - 1) < 1e-9

# Flux-weighted energy moments, longitudinal and transverse
prob = measure * np.exp(-(kin_x + kin_t) / kT)
prob /= prob.sum()
mean_x, mean_t = (prob * kin_x).sum() / kT, (prob * kin_t).sum() / kT
var_x = (prob * (kin_x / kT - mean_x)**2).sum()
var_t = (prob * (kin_t / kT - mean_t)**2).sum()
cov = (prob * (kin_x / kT - mean_x) * (kin_t / kT - mean_t)).sum()
assert np.allclose([mean_x, mean_t, var_x, var_t], 1, atol=1e-8)
assert abs(cov) < 1e-8
assert abs(E_num / N_num / (phi + 2 * kT) - 1) < 1e-9

# Transport coefficients: finite differences against derived formulas
G = e**2 * N / kT
K = 2 * kB * N
S = -(phi + 2 * kT) / (e * T)
G_num, K_num, slope = response()
L_num = K_num / (G_num * T)
assert abs(G_num / G - 1) < 1e-6
assert abs(K_num / K - 1) < 1e-5
assert abs(slope / e / S - 1) < 1e-6
assert abs(L_num / (2 * L_unit) - 1) < 1e-5

# Energy carried per particle in an isothermal current
carried = net(0.0, 1e-4 * kT)
assert abs(carried[1] / carried[0] / (phi + 2 * kT) - 1) < 1e-6

# A moving barrier top drops out (finite-step error is about 1e-4)
G_dr, K_dr, _ = response(drift=0.5)
L_drift = K_dr / (G_dr * T)
assert abs(L_drift / (2 * L_unit) - 1) < 1e-3

# Zero-voltage heat conductance
K0_num = net(0.01, 0.0)[1] / 0.01
K0 = kB * N * ((b + 2)**2 + 2)
assert abs(K0_num / K0 - 1) < 1e-5
assert abs(K0_num / (K_num + G_num * S**2 * T) - 1) < 1e-5

# Other mode counts: x = (E - phi)/kT, Lorenz factor = L/(kB/e)^2
dx = 1e-3
x = np.arange(0, 60, dx)
boltz = np.exp(-x)


def moments(energy, weight):
    """Relative conductance and Lorenz factor (energy variance)."""
    total = weight.sum()
    mean = (weight * energy).sum() / total
    return total * dx, (weight * (energy - mean)**2).sum() / total


base_cond, base = moments(x, x * boltz)
assert abs(base - 2) < 1e-5
for power in (0.5, 1.5, 2.0):
    # The square-root case has a slower grid error at threshold
    assert abs(moments(x, x**power * boltz)[1] - power - 1) < 1e-3

# Fermi statistics: minus the energy derivative of the Fermi function
fermi = boltz / (1 + np.exp(-(x + b)))**2
shift_fermi = moments(x, x * fermi)[1] - base

# Nonparabolic band
a = alpha_per_eV * kT / e
shift_band = moments(x, x * (1 + a * x) * boltz)[1] - base
exact_band = (6 + 24*a) / (1 + 2*a) - ((2 + 6*a) / (1 + 2*a))**2
assert abs(shift_band + 2 - exact_band) < 1e-5

# Scattering with an energy-independent relaxation time
tau = mobility * m / e
back_length = 4 / 3 * tau * np.sqrt(2 * kT * x / m)
trans_scat = back_length / (back_length + thickness)
cond_scat, val = moments(x, x * trans_scat * boltz)
shift_scat = val - base
length_kT = 4 / 3 * tau * np.sqrt(2 * kT / m)

# Abrupt interfaces: velocity mismatch, two incoherent reflections
v_metal = np.sqrt(2 * (fermi_al_eV * e + phi + kT * x) / m0)
v_film = np.sqrt(2 * kT * x / m)
t_one = 4 * v_metal * v_film / (v_metal + v_film)**2
t_two = t_one / (2 - t_one)
modes_refl = cumulative_trapezoid(t_two, dx=dx, initial=0)
cond_refl, val = moments(x, modes_refl * boltz)
shift_refl = val - base

# Image-rounded barrier: semiclassical transmission near and below top
image = e**2 / (16 * np.pi * c.epsilon_0 * eps_r * thickness)
lowering = 4 * np.log(2) * image
s = (np.arange(4000) + 0.5) / 4000
shape = image * (digamma(s) + digamma(1 - s) - 2 * digamma(0.5))
curvature = -2 * image * polygamma(2, 0.5) / thickness**2
hw = hbar * np.sqrt(curvature / m)


def barrier_exponent(depth):
    """Twice the decay integral at energy depth*kT below the top."""
    above = np.clip(shape + depth * kT, 0, None)
    return 2 * thickness * np.sqrt(2 * m * above).mean() / hbar


near_top = barrier_exponent(1e-3) / (2 * np.pi * 1e-3 * kT / hw)
assert abs(near_top - 1) < 0.02    # quartic part of the top: about 1 %
depths = b * np.linspace(0, 1, 300)**2
exponents = np.array([barrier_exponent(d) for d in depths])
u = np.arange(-b, 60, dx)
theta = np.where(u < 0, np.interp(-u, depths, exponents),
                 -2 * np.pi * u * kT / hw)
t_round = 1 / (1 + np.exp(np.clip(theta, -600, 600)))
modes_round = cumulative_trapezoid(t_round, dx=dx, initial=0)
fermi_u = np.exp(-u) / (1 + np.exp(-(u + b)))**2
cond_tun, val = moments(u, modes_round * fermi_u)
shift_tun = val - base - shift_fermi

# Holes: energies lie below the Fermi level
b_hole = gap_eV * e / kT - b
ratio = hole_mass_ratio / mass_ratio * np.exp(b - b_hole)
both_E = np.concatenate([b + x, -(b_hole + x)])
both_w = np.concatenate([x * boltz, ratio * x * boltz])
shift_hole = moments(both_E, both_w)[1] - base
frac = ratio / (1 + ratio)
formula = frac * (1 - frac) * (b + b_hole + 4)**2
assert abs(shift_hole / formula - 1) < 1e-3

bending = e**2 * donors * thickness**2 / (8 * c.epsilon_0 * eps_r)
K_lattice = kappa_lattice / thickness
total_shift = (shift_fermi + shift_band + shift_scat + shift_refl
               + shift_tun + shift_hole)

print("INPUTS (rough typical values)")
print(f"temperature                         {T:.0f} K")
print(f"electron barrier phi                {phi_eV:.2f} eV")
print(f"electron mass / free mass           {mass_ratio:.3f}")
print(f"film thickness                      {thickness*1e9:.0f} nm")
print(f"relative permittivity               {eps_r:.1f}")
print(f"band gap                            {gap_eV:.2f} eV")
print(f"hole mass / free mass               {hole_mass_ratio:.2f}")
print(f"nonparabolicity                     {alpha_per_eV:.1f} 1/eV")
print(f"mobility                            {mobility*1e4:.0f} cm2/Vs")
print(f"Al Fermi energy                     {fermi_al_eV:.1f} eV")
print(f"background donors                   {donors*1e-6:.1e} cm^-3")
print(f"lattice conductivity                {kappa_lattice:.1f} W/(m K)")
print("IDEAL BARRIER")
print(f"kB T                                {kT/e*1e3:.3f} meV")
print(f"b = phi/(kB T)                      {b:.4f}")
print(f"mean energy phi + 2 kB T            {(phi+2*kT)/e:.4f} eV")
print(f"longitudinal variance / (kB T)^2    {var_x:.6f}")
print(f"transverse variance / (kB T)^2      {var_t:.6f}")
print(f"one-way number flux N               {N*1e-4:.4e} 1/(cm2 s)")
print(f"one-way current density e N         {e*N*1e-4:.2f} A/cm2")
print(f"conductance G                       {G*1e-4:.1f} S/cm2")
print(f"Seebeck coefficient S               {S*1e3:.4f} mV/K")
print(f"open-circuit K                      {K*1e-4:.5f} W/(cm2 K)")
print(f"zero-voltage K0                     {K0*1e-4:.4f} W/(cm2 K)")
print(f"K0/K                                {K0/K:.2f}")
print(f"V(hot)-V(cold) for 1 K              {-S*1e3:.4f} mV")
print(f"open-circuit heat flux for 1 K      {K*1e-1:.2f} mW/cm2")
print(f"L from finite differences           {L_num*1e8:.5f} e-8 V2/K2")
print(f"L = 2 (kB/e)^2                      {2*L_unit*1e8:.5f} e-8 V2/K2")
print(f"L factor, finite differences        {L_num/L_unit:.6f}")
print(f"L factor, moving barrier top        {L_drift/L_unit:.4f}")
print(f"degenerate-metal factor pi^2/3      {np.pi**2/3:.4f}")
print("NEGLECTED EFFECTS: shift of the L factor 2")
print(f"Fermi degeneracy                    {shift_fermi:+.1e}")
print(f"rounded top and tunnelling          {shift_tun:+.4f}")
print(f"abrupt-interface reflection         {shift_refl:+.4f}")
print(f"nonparabolic band                   {shift_band:+.4f}")
print(f"scattering, constant time           {shift_scat:+.4f}")
print(f"hole emission                       {shift_hole:+.4f}")
print(f"sum of separate shifts              {total_shift:+.4f}")
print("SUPPORTING SIZES")
print(f"G factor, interface reflection      {cond_refl/base_cond:.3f}")
print(f"G factor, scattering                {cond_scat/base_cond:.3f}")
print(f"G factor, rounded top               {cond_tun/base_cond:.4f}")
print(f"backscattering length at kB T       {length_kT*1e9:.0f} nm")
print(f"image lowering at midplane          {lowering/e*1e3:.2f} meV")
print(f"barrier-top quantum hbar omega      {hw/e*1e3:.2f} meV")
print(f"hole/electron conductance           {ratio:.2e}")
print(f"donor band bending                  {bending/e*1e3:.2f} meV")
print(f"lattice conductance of film         {K_lattice*1e-4:.2e} W/(cm2 K)")
print(f"electronic K / lattice conductance  {K/K_lattice:.2e}")
print("OK")
```

Output:

```
INPUTS (rough typical values)
temperature                         300 K
electron barrier phi                0.20 eV
electron mass / free mass           0.041
film thickness                      50 nm
relative permittivity               13.9
band gap                            0.74 eV
hole mass / free mass               0.46
nonparabolicity                     1.2 1/eV
mobility                            10000 cm2/Vs
Al Fermi energy                     11.7 eV
background donors                   1.0e+15 cm^-3
lattice conductivity                5.0 W/(m K)
IDEAL BARRIER
kB T                                25.852 meV
b = phi/(kB T)                      7.7363
mean energy phi + 2 kB T            0.2517 eV
longitudinal variance / (kB T)^2    1.000000
transverse variance / (kB T)^2      1.000000
one-way number flux N               1.2086e+21 1/(cm2 s)
one-way current density e N         193.63 A/cm2
conductance G                       7490.1 S/cm2
Seebeck coefficient S               -0.8390 mV/K
open-circuit K                      0.03337 W/(cm2 K)
zero-voltage K0                     1.6152 W/(cm2 K)
K0/K                                48.40
V(hot)-V(cold) for 1 K              0.8390 mV
open-circuit heat flux for 1 K      33.37 mW/cm2
L from finite differences           1.48517 e-8 V2/K2
L = 2 (kB/e)^2                      1.48517 e-8 V2/K2
L factor, finite differences        2.000000
L factor, moving barrier top        2.0003
degenerate-metal factor pi^2/3      3.2899
NEGLECTED EFFECTS: shift of the L factor 2
Fermi degeneracy                    +1.1e-04
rounded top and tunnelling          +0.0024
abrupt-interface reflection         +0.3729
nonparabolic band                   +0.1134
scattering, constant time           +0.0683
hole emission                       +0.0232
sum of separate shifts              +0.5804
SUPPORTING SIZES
G factor, interface reflection      0.379
G factor, scattering                0.776
G factor, rounded top               1.0048
backscattering length at kB T       146 nm
image lowering at midplane          1.44 meV
barrier-top quantum hbar omega      3.60 meV
hole/electron conductance           2.18e-05
donor band bending                  0.41 meV
lattice conductance of film         1.00e+04 W/(cm2 K)
electronic K / lattice conductance  3.34e-06
OK
```
